# Stress and wafer curvature of a film etched into tall narrow lines: verification in Python

```python
"""
Result under test: a film etched into tall narrow lines loses its mean
transverse stress as width/height, and the wafer curvatures then obey
    kappa_across / kappa_along -> -nu_s.
At finite height, with r = (transverse force)/(longitudinal force),
    kappa_across / kappa_along = (r - nu_s) / (1 - nu_s r).

Axes: x along lines, y across lines, z upward from the wafer surface.
Curvature is positive when the wafer is concave toward the film.
Internal units: nm and GPa, so force per length is GPa nm = N/m.
E, nu: Young modulus and Poisson ratio; suffix f film, s substrate.
The finite-element cell finds displacements, wafer strains and curvatures
by minimizing elastic energy. It assumes neither zero transverse stress
nor the curvature ratio.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.optimize import fsolve
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# Rough typical inputs: tungsten lines on a (001) silicon wafer.
E_f, nu_f = 400.0, 0.28
C11, C12, C44 = 166.0, 64.0, 80.0
width, pitch, height = 50.0, 100.0, 400.0
wafer = 775000.0
radius = 150.0e6
blanket_stress = 1.0
mismatch = blanket_stress * (1 - nu_f) / E_f
cover = width / pitch


def stiffness(c11, c12, c44, axes):
    """Stiffness for strains xx, yy, zz and engineering yz."""
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2 * c44
    tensor = np.einsum('ai,bj,ck,dl,ijkl->abcd',
                       axes, axes, axes, axes, tensor)
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2)]
    return np.array([[tensor[p + q] for q in pairs] for p in pairs])


lame = E_f * nu_f / ((1 + nu_f) * (1 - 2 * nu_f))
shear = E_f / (2 * (1 + nu_f))
C_film = stiffness(lame + 2 * shear, lame, shear, np.eye(3))
C_100 = stiffness(C11, C12, C44, np.eye(3))
root_half = np.sqrt(0.5)
diagonal_axes = np.array([[root_half, root_half, 0],
                          [-root_half, root_half, 0], [0, 0, 1]])
C_110 = stiffness(C11, C12, C44, diagonal_axes)
S_100, S_110 = np.linalg.inv(C_100), np.linalg.inv(C_110)
E_s, nu_s = 1 / S_100[0, 0], -S_100[0, 1] / S_100[0, 0]
nu_110 = -S_110[0, 1] / S_110[0, 0]


def graded(total, first, growth, cap):
    sizes = [first]
    while sum(sizes) < total:
        sizes.append(min(sizes[-1] * growth, cap))
    edges = np.concatenate(([0.0], np.cumsum(sizes)))
    return edges * total / edges[-1]


def shape(t):
    return np.array([t * (t - 1) / 2, 1 - t * t, t * (t + 1) / 2])


def slope(t):
    return np.array([t - 0.5, -2 * t, t + 0.5])


def solve_cell(line_height, period=pitch, C_sub=C_100, h_s=wafer,
               depth=600.0, refine=1):
    """Half of one symmetric period, with nine-node elements.
    Substrate below the meshed depth has uniform plate strain."""
    half, n = width / 2, 10 * refine
    t = np.linspace(0, 1, n + 1)
    y = half * (1 - (1 - t) ** 1.5)
    if period > width:
        y = np.concatenate((y, half + (period / 2 - half) * t[1:] ** 1.5))
    first = half / n ** 1.5
    up = graded(line_height, first, 1.3, width / 8 / refine)
    down = graded(depth, first, 1.4, 50.0 / refine)
    z = np.concatenate((-down[::-1], up[1:]))
    n_sub = len(down) - 1
    ey, ez = [a.ravel() for a in np.meshgrid(np.arange(len(y) - 1),
                                            np.arange(len(z) - 1))]
    keep = (ez < n_sub) | (ey < n)
    ey, ez = ey[keep], ez[keep]
    line = ez >= n_sub
    b, c = np.diff(y)[ey], np.diff(z)[ez]
    ny, nz = 2 * len(y) - 1, 2 * len(z) - 1
    j, k = np.tile(np.arange(3), 3), np.repeat(np.arange(3), 3)
    node = (2 * ez[:, None] + k) * ny + 2 * ey[:, None] + j
    n_dof = 2 * ny * nz
    dofs = np.empty((len(ey), 22), dtype=int)
    dofs[:, 0:18:2], dofs[:, 1:18:2] = 2 * node, 2 * node + 1
    dofs[:, 18:] = n_dof + np.arange(4)
    C = np.where(line[:, None, None], C_film, C_sub)
    pre = line[:, None] * np.array([mismatch, mismatch, 0, 0])
    K, F, points = np.zeros((len(ey), 22, 22)), np.zeros((len(ey), 22)), []
    gauss, weight = np.polynomial.legendre.leggauss(3)
    for ty, wy in zip(gauss, weight):
        for tz, wz in zip(gauss, weight):
            dy = np.outer(shape(tz), slope(ty)).ravel() * 2 / b[:, None]
            dz = np.outer(slope(tz), shape(ty)).ravel() * 2 / c[:, None]
            yg = y[ey] + b * (1 + ty) / 2
            zg = z[ez] + c * (1 + tz) / 2
            zeta = 1 + 2 * zg / h_s
            B = np.zeros((len(ey), 4, 22))
            B[:, 1, 0:18:2], B[:, 2, 1:18:2] = dy, dz
            B[:, 3, 0:18:2], B[:, 3, 1:18:2] = dz, dy
            B[:, 0, 18], B[:, 0, 19] = 1, -zeta
            B[:, 1, 20], B[:, 1, 21] = 1, -zeta
            area = b * c * wy * wz / 4
            BtC = B.transpose(0, 2, 1) @ C
            K += (BtC @ B) * area[:, None, None]
            F -= (BtC @ pre[:, :, None])[:, :, 0] * area[:, None]
            points.append((B, yg, zg, area))
    rows = np.repeat(dofs, 22, axis=1).ravel()
    cols = np.tile(dofs, (1, 22)).ravel()
    size = n_dof + 4
    matrix = coo_matrix((K.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    load = np.bincount(dofs.ravel(), weights=F.ravel(), minlength=size)
    rest = np.zeros((4, 4))
    if h_s > depth:
        plane = np.linalg.inv(np.linalg.inv(C_sub)[:2, :2])
        length = h_s - depth
        for tz, wz in zip(gauss, weight):
            zeta = (-h_s / 2 + length * (1 + tz) / 2) * 2 / h_s
            G = np.array([[1, -zeta, 0, 0], [0, 0, 1, -zeta]])
            rest += G.T @ plane @ G * wz * length / 2 * period / 2
    levels = np.arange(nz) * ny
    fixed = np.concatenate((2 * levels, 2 * (levels + ny - 1), [1]))
    free = np.setdiff1d(np.unique(dofs[:, :18]), fixed)
    glob = n_dof + np.arange(4)
    K_uu = matrix[free][:, free].tocsc()
    K_ug = matrix[free][:, glob].toarray()
    K_gg = matrix[glob][:, glob].toarray() + rest
    response = splu(K_uu).solve(np.column_stack((K_ug, load[free])))
    g = np.linalg.solve(K_gg - K_ug.T @ response[:, :4],
                        load[glob] - K_ug.T @ response[:, 4])
    u = np.zeros(size)
    u[free], u[glob] = response[:, 4] - response[:, :4] @ g, g
    total, moment = np.zeros(4), np.zeros(4)
    lever, dipole = 0.0, 0.0
    layer_force = np.zeros(len(z) - 1)
    for B, yg, zg, area in points:
        strain = (B @ u[dofs][:, :, None])[:, :, 0] + pre
        stress = (C @ strain[:, :, None])[:, :, 0]
        part = stress[line] * area[line, None]
        total += part.sum(axis=0)
        moment += (part * (zg[line, None] + h_s / 2)).sum(axis=0)
        lever += np.sum(part[:, 1] * zg[line])
        dipole += np.sum(part[:, 3] * yg[line])
        layer_force += np.bincount(ez[line], weights=part[:, 1],
                                   minlength=len(z) - 1)
    return dict(kx=2 * g[1] / h_s, ky=2 * g[3] / h_s,
                stress=total / (half * line_height),
                moment=moment[:2] / (period / 2), lever=lever, dipole=dipole,
                layer_z=(up[1:] + up[:-1]) / 2,
                layer_stress=layer_force[n_sub:] / (half * np.diff(up)))


# Plate relation on fully meshed thin wafers, in both orientations.
thin = 2000.0
for C_sub, S_sub in ((C_100, S_100), (C_110, S_110)):
    full = solve_cell(height, C_sub=C_sub, h_s=thin, depth=thin)
    predicted = 12 / thin ** 3 * S_sub[:2, :2] @ full['moment']
    found = np.array([full['kx'], full['ky']])
    assert np.max(abs(found - predicted)) < 1e-6 * np.max(abs(found))
    # The meshes differ slightly near the singular foot corner.
    short = solve_cell(height, C_sub=C_sub, h_s=thin)
    found_short = np.array([short['kx'], short['ky']])
    assert np.max(abs(found - found_short)) < 1e-3 * np.max(abs(found))

# Real wafer thickness and a range of line heights.
aspects = [0.5, 2, 4, 8, 16]
cells = {a: solve_cell(a * width) for a in aspects}
case = cells[height / width]
sxx, syy, szz = case['stress'][:3]
assert abs(szz) < 1e-7 * sxx
assert abs(case['lever'] + case['dipole']) < 1e-6 * abs(case['lever'])
assert abs(sxx / (E_f * mismatch + nu_f * syy) - 1) < 0.01

foot = {a: cells[a]['stress'][1] * a / blanket_stress for a in aspects}
for a in (2, 4, 16):
    assert abs(foot[a] / foot[8] - 1) < 0.01
fine = solve_cell(height, refine=2)
mesh_change = abs(fine['stress'][1] / syy - 1)
assert mesh_change < 0.01

ratio = {a: cells[a]['ky'] / cells[a]['kx'] for a in aspects}
force_ratio = {a: cells[a]['stress'][1] / cells[a]['stress'][0]
               for a in aspects}
for a in aspects:
    r = force_ratio[a]
    assert abs(ratio[a] - (r - nu_s) / (1 - nu_s * r)) < 1e-3
assert abs((ratio[16] + nu_s) / (ratio[8] + nu_s) - 0.5) < 0.025
extrapolated = 2 * ratio[16] - ratio[8]
assert abs(extrapolated + nu_s) < 0.003

# Decay exponent: wall eigenvalue against the computed stress profile.
gamma = mp.findroot(lambda q: 2 * q + mp.sin(2 * q), mp.mpc(2.1, 1.1))
decay = complex(2 * gamma)
select = (case['layer_z'] > width) & (case['layer_z'] < 2.5 * width)
profile_z = case['layer_z'][select][::2]
profile = case['layer_stress'][select][::2]
system = np.column_stack((profile[1:-1], profile[:-2], profile[2:]))
system /= np.max(abs(system), axis=1)[:, None]
coef = np.linalg.lstsq(system[:, :2], system[:, 2], rcond=None)[0]
step = (profile_z[1] - profile_z[0]) / width
modes = -np.log(np.roots([1, -coef[0], -coef[1]]).astype(complex)) / step
decay_found = complex(modes[0].real, abs(modes[0].imag))
assert abs(decay_found - decay) < 0.05 * abs(decay)

# Blanket film and the tall-line curvature formula.
blanket = solve_cell(height, period=width)
stoney = 6 * blanket_stress * height * (1 - nu_s) / (E_s * wafer ** 2)
assert abs(blanket['kx'] / blanket['ky'] - 1) < 1e-6
assert abs(blanket['kx'] / stoney - 1) < 0.01
assert abs(blanket['stress'][1] / blanket_stress - 1) < 0.01
force_limit = E_f * mismatch * cover * height
kx_limit = 6 * force_limit / (E_s * wafer ** 2)
assert abs(case['kx'] / kx_limit - 1) < 0.01

# Other line direction, at the real thickness.
diagonal = solve_cell(height, C_sub=C_110)
ratio_110 = diagonal['ky'] / diagonal['kx']
r = diagonal['stress'][1] / diagonal['stress'][0]
assert abs(ratio_110 - (r - nu_110) / (1 - nu_110 * r)) < 1e-3

# Large-deflection estimate: uniform curvatures on a free circular plate.
rr, R, nu, q, D = sp.symbols('r R nu q D', positive=True)


def laplacian(f):
    return sp.diff(rr * sp.diff(f, rr), rr) / rr


airy = (R ** 2 - rr ** 2) ** 2
airy = -airy / sp.simplify(laplacian(laplacian(airy)))
stretch = sp.integrate(sp.expand(laplacian(airy) ** 2 * rr), (rr, 0, R)) / R ** 2
stretch_number = float(sp.simplify(stretch / R ** 4))
plate = E_s * wafer ** 3 / (12 * (1 - nu_s ** 2))
coupling = (2 * stretch_number * E_s * wafer * radius ** 4
            * kx_limit ** 2 / plate)


def balance(k):
    return [k[0] + nu_s * k[1] - (1 - nu_s ** 2) + coupling * k[0] * k[1] ** 2,
            k[1] + nu_s * k[0] + coupling * k[0] ** 2 * k[1]]


large = fsolve(balance, [1.0, -nu_s], xtol=1e-12)
assert np.max(np.abs(balance(large))) < 1e-9
large_ratio = large[1] / large[0]

# Gravity sag of an edge-supported plate, checked by its plate equation.
sag = q / (64 * D) * (R**2 - rr**2) * ((5 + nu) / (1 + nu) * R**2 - rr**2)
assert sp.simplify(laplacian(laplacian(sag)) - q / D) == 0
edge = sp.diff(sag, rr, 2) + nu * sp.diff(sag, rr) / rr
assert sp.simplify(edge.subs(rr, R)) == 0
density = 2330.0
weight_load = density * constants.g * wafer * 1e-9
sag_m = float(sag.subs({rr: 0, R: radius * 1e-9, nu: nu_s,
                        q: weight_load, D: plate * 1e-18}))
bow = case['kx'] * radius ** 2 / 2
alpha_f, alpha_s, drift = 4.5e-6, 2.6e-6, 10.0
thermal = (alpha_f - alpha_s) * drift / mismatch

to_ev = 1e9 * constants.angstrom ** 3 / constants.e
print(f"film Young modulus (rough)             {E_f:.0f} GPa")
print(f"film Poisson ratio (rough)             {nu_f:.2f}")
print(f"silicon C11, C12, C44 (rough)          {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"substrate E along cube axis            {E_s:.1f} GPa")
print(f"substrate nu_s along cube axis         {nu_s:.4f}")
print(f"line width, pitch, height              {width:.0f}, {pitch:.0f}, {height:.0f} nm")
print(f"covered fraction                       {cover:.2f}")
print(f"wafer thickness, radius                {wafer/1e3:.0f} um, {radius/1e6:.0f} mm")
print(f"blanket film stress                    {blanket_stress*1e3:.0f} MPa")
print(f"mismatch strain                        {mismatch:.5f}")
print(f"tall-line limit of stress along line   {E_f*mismatch*1e3:.1f} MPa")
print(f"  same                                 {E_f*mismatch*to_ev:.3e} eV/angstrom^3")
print(f"computed mean stress along line        {sxx*1e3:.1f} MPa")
print(f"computed mean stress across line       {syy*1e3:.2f} MPa")
print(f"foot coefficient c                     {foot[8]:.4f}")
print(f"change of c on finer mesh              {100*mesh_change:.3f} %")
print(f"decay root 2*gamma                     {decay.real:.4f} + {decay.imag:.4f} i")
print(f"decay root from stress profile         {decay_found.real:.3f} + {decay_found.imag:.3f} i")
print(f"stress decay length w/Re(2*gamma)      {width/decay.real:.2f} nm")
print(f"tall-line force per length N_x         {force_limit:.1f} N/m")
print(f"blanket curvature, Stoney              {stoney*1e9:.6f} 1/m")
print(f"blanket curvature, computed            {blanket['kx']*1e9:.6f} 1/m")
print(f"tall-line limit, curvature along       {kx_limit*1e9:.6f} 1/m")
print(f"  same                                 {kx_limit/10:.3e} 1/angstrom")
print(f"tall-line limit, curvature across      {-nu_s*kx_limit*1e9:.6f} 1/m")
print(f"  same                                 {-nu_s*kx_limit/10:.3e} 1/angstrom")
print(f"computed curvature along               {case['kx']*1e9:.6f} 1/m")
print(f"computed curvature across              {case['ky']*1e9:.6f} 1/m")
for a in aspects:
    print(f"h/w {a:4.1f}: force ratio r, curvature ratio {force_ratio[a]:.4f}, {ratio[a]:.4f}")
print(f"curvature ratio extrapolated in w/h    {extrapolated:.4f}")
print(f"finite film effect on curvature along  {100*(case['kx']/kx_limit-1):.3f} %")
print(f"nu_s for lines along <110>             {nu_110:.4f}")
print(f"computed ratio, lines along <110>      {ratio_110:.4f}")
print(f"tall-line ratio with large deflection  {large_ratio:.4f}")
print(f"bow along lines over wafer radius      {bow/1e3:.1f} um")
print(f"silicon density (rough)                {density:.0f} kg/m^3")
print(f"gravity sag, edge support (estimate)   {sag_m*1e6:.1f} um")
print(f"film, wafer expansion (rough)          {alpha_f*1e6:.1f}, {alpha_s*1e6:.1f} ppm/K")
print(f"mismatch change for {drift:.0f} K drift         {100*thermal:.2f} %")
print("PASS")
```

Running it gives:

```
film Young modulus (rough)             400 GPa
film Poisson ratio (rough)             0.28
silicon C11, C12, C44 (rough)          166, 64, 80 GPa
substrate E along cube axis            130.4 GPa
substrate nu_s along cube axis         0.2783
line width, pitch, height              50, 100, 400 nm
covered fraction                       0.50
wafer thickness, radius                775 um, 150 mm
blanket film stress                    1000 MPa
mismatch strain                        0.00180
tall-line limit of stress along line   720.0 MPa
  same                                 4.494e-03 eV/angstrom^3
computed mean stress along line        719.3 MPa
computed mean stress across line       5.53 MPa
foot coefficient c                     0.0442
change of c on finer mesh              0.311 %
decay root 2*gamma                     4.2124 + 2.2507 i
decay root from stress profile         4.213 + 2.251 i
stress decay length w/Re(2*gamma)      11.87 nm
tall-line force per length N_x         144.0 N/m
blanket curvature, Stoney              0.022119 1/m
blanket curvature, computed            0.021991 1/m
tall-line limit, curvature along       0.011033 1/m
  same                                 1.103e-12 1/angstrom
tall-line limit, curvature across      -0.003070 1/m
  same                                 -3.070e-13 1/angstrom
computed curvature along               0.011004 1/m
computed curvature across              -0.002984 1/m
h/w  0.5: force ratio r, curvature ratio 0.1130, -0.1707
h/w  2.0: force ratio r, curvature ratio 0.0305, -0.2499
h/w  4.0: force ratio r, curvature ratio 0.0153, -0.2641
h/w  8.0: force ratio r, curvature ratio 0.0077, -0.2712
h/w 16.0: force ratio r, curvature ratio 0.0039, -0.2747
curvature ratio extrapolated in w/h    -0.2782
finite film effect on curvature along  -0.263 %
nu_s for lines along <110>             0.0606
computed ratio, lines along <110>      -0.0525
tall-line ratio with large deflection  -0.2766
bow along lines over wafer radius      123.8 um
silicon density (rough)                2330 kg/m^3
gravity sag, edge support (estimate)   105.5 um
film, wafer expansion (rough)          4.5, 2.6 ppm/K
mismatch change for 10 K drift         1.06 %
PASS
```
